# Linear Low-Temperature Heat Capacity of an Unstressed Free-Standing Film: a numerical check

```python
# Result under test: an unstressed free-standing film of thickness h has a
# flexural branch omega = b q^2 and therefore a heat capacity per area
#     C_flex = pi kB^2 T / (12 hbar b),      b = h v_P / sqrt(12),
# while its in-plane acoustic branches (speeds v_T and v_P) give
#     C_in = 3 zeta(3) kB^3 T^2 (1/v_T^2 + 1/v_P^2) / (pi hbar^2).
# Their ratio is T_star/T, so bending dominates at low temperature.
# q: in-plane wavenumber, v_T: shear speed, v_P: plate extensional speed,
# T: temperature. The independent side is three-dimensional elasticity of a
# plate with free faces, solved in Legendre polynomials across the thickness.
import numpy as np
from numpy.polynomial import legendre
from scipy.constants import hbar, k as kB, e as charge, m_e, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

# Rough two-figure values for germanium, and the chosen film
C11, C12, C44 = 130e9, 50e9, 70e9      # Pa
rho = 5300.0                           # kg/m^3
h = 10e-9                              # m
T0 = 0.1                               # K

# Isotropic (Voigt) average of the cubic stiffness
mu = (C11 - C12 + 3 * C44) / 5
bulk = (C11 + 2 * C12) / 3
lam = bulk - 2 * mu / 3
young = 9 * bulk * mu / (3 * bulk + mu)
nu = lam / (2 * (lam + mu))
v_T = np.sqrt(mu / rho)
v_P = np.sqrt(young / (rho * (1 - nu**2)))
b = h * v_P / np.sqrt(12)
S = 1 / v_T**2 + 1 / v_P**2


def mode_heat(x):
    """Heat capacity of one oscillator in units of kB; x = hbar omega/(kB T)."""
    half = np.clip(np.asarray(x, dtype=float) / 2, 1e-7, 300.0)
    return (half / np.sinh(half))**2


def c_flex(T):
    return pi * kB**2 * T / (12 * hbar * b)


def c_linear(T, inverse_speed_sq):
    return 3 * zeta(3) * kB**3 * T**2 * inverse_speed_sq / (pi * hbar**2)


T_star = pi**2 * hbar / (36 * zeta(3) * kB * b * S)

# --- The two thermal integrals, by quadrature
I0 = quad(mode_heat, 0, 80, limit=200)[0]
I1 = quad(lambda x: x * mode_heat(x), 0, 80, limit=200)[0]
assert abs(I0 / (pi**2 / 3) - 1) < 1e-7
assert abs(I1 / (6 * zeta(3)) - 1) < 1e-7

# --- Explicit sum over the modes of a periodic square film.
# The uniform translations (q = 0) are left out; they are one mode per branch
# among thousands, which sets the tolerances.
side = 10e-6
n = np.arange(-320, 321)
q = 2 * pi / side * np.sqrt(n[:, None]**2 + n[None, :]**2)
q = q[q > 0]
beta = hbar / (kB * T0)
sum_flex = kB * mode_heat(beta * b * q**2).sum() / side**2
sum_in = kB * sum(mode_heat(beta * v * q).sum() for v in (v_T, v_P)) / side**2
assert abs(sum_flex / c_flex(T0) - 1) < 1e-3
assert abs(sum_in / c_linear(T0, S) - 1) < 2e-3


# --- Free plate from three-dimensional elasticity.
# Units: length h, speed v_T, stiffness mu.
def stiffness(c11, c12, c44):
    d = np.eye(3)
    c = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c / mu


def thickness_matrices(size):
    s, w = legendre.leggauss(size + 2)
    norm = np.sqrt(2 * np.arange(size) + 1)
    phi = legendre.legvander(s, size - 1) * norm
    dphi = np.array([2 * norm[j] * legendre.legval(
        s, legendre.legder(np.eye(size)[j])) for j in range(size)]).T
    w = w[:, None] / 2
    return phi.T @ (w * dphi), dphi.T @ (w * dphi)


MATRICES = {size: thickness_matrices(size) for size in (8, 18)}


def plate_frequencies(qh, angle, c):
    """All omega h / v_T in ascending order for one in-plane wavevector."""
    size = 8 if qh < 2 else 18
    G, D2 = MATRICES[size]
    k = qh * np.array([np.cos(angle), np.sin(angle)])
    t = np.zeros((3, 3, size, size), dtype=complex)
    for i in range(2):
        for j in range(2):
            t[i, j] = k[i] * k[j] * np.eye(size)
        t[i, 2] = -1j * k[i] * G
        t[2, i] = 1j * k[i] * G.T
    t[2, 2] = D2
    K = np.einsum('ijkl,jlmn->imkn', c, t).reshape(3 * size, 3 * size)
    return np.sqrt(np.clip(np.linalg.eigvalsh(K), 0, None))


def panel_nodes(edges, count=14):
    s, w = legendre.leggauss(count)
    x = [(lo + hi) / 2 + (hi - lo) / 2 * s for lo, hi in zip(edges, edges[1:])]
    g = [(hi - lo) / 2 * w for lo, hi in zip(edges, edges[1:])]
    return np.concatenate(x), np.concatenate(g)


iso = stiffness(lam + 2 * mu, lam, mu)
cubic = stiffness(C11, C12, C44)

# Long-wave dispersion against plate theory
qh = 0.05
low = plate_frequencies(qh, 0.3, iso)
assert abs(low[0] * v_T * h / (b * qh**2) - 1) < 1e-3
assert abs(low[1] / qh - 1) < 1e-3
assert abs(low[2] * v_T / (v_P * qh) - 1) < 1e-3
assert abs(low[3] / pi - 1) < 1e-2      # first thickness resonance
T_cut = hbar * low[3] * v_T / (h * kB)

# First correction: omega = b q^2 [1 - a (q h)^2].
# a is read at q h = 0.2, which puts it about 1 % below its long-wave limit.
a_corr = (1 - plate_frequencies(0.2, 0.0, iso)[0] * v_T * h
          / (b * 0.2**2)) / 0.2**2

nodes, weights = panel_nodes([0, .02, .1, .3, .8, 2, 5, 12, 30])
spectrum = [plate_frequencies(x, 0.0, iso) for x in nodes]
three = np.array([s[:3] for s in spectrum])


def full_heat(T):
    """(flexural, in-plane, all higher branches), J/(K m^2)."""
    tau = kB * T * h / (hbar * v_T)
    pref = kB / (2 * pi * h**2) * nodes * weights
    f = mode_heat(three / tau)
    higher = np.array([mode_heat(s[3:] / tau).sum() for s in spectrum])
    return pref @ f[:, 0], pref @ (f[:, 1] + f[:, 2]), pref @ higher


def exponent(T):
    up, down = sum(full_heat(1.02 * T)), sum(full_heat(T / 1.02))
    return np.log(up / down) / np.log(1.02**2)


assert abs(full_heat(0.01)[0] / c_flex(0.01) - 1) < 0.01
assert abs(full_heat(T0)[1] / c_linear(T0, S) - 1) < 0.02
assert abs(exponent(0.01) - 1) < 0.03

# The flexural branch has its own T^2 term, fixed by a_corr
Tc = 0.025
found = full_heat(Tc)[0] / c_flex(Tc) - 1
scale = 36 * zeta(3) * a_corr / pi**2 * h**2 * kB / (hbar * b)
assert abs(found / (scale * Tc) - 1) < 0.05   # next order in T is left out
own_T2_share = scale * T_star     # flexural T^2 term / in-plane T^2 term

T_cross = brentq(lambda T: full_heat(T)[0] - full_heat(T)[1], 0.5, 5.0)
assert T_cross > T_star
cross_parts = full_heat(T_cross)

# --- Neglected: residual tension, omega^2 = b^2 q^4 + (sigma/rho) q^2
sigma = 100e6
T_sigma = hbar * sigma / (kB * rho * b)


def tension_ratio(T):
    """Flexural heat capacity with tension over the unstressed formula."""
    u = T_sigma / T
    top = (-u + np.sqrt(u**2 + 4 * 60.0**2)) / 2
    val = quad(lambda s: mode_heat(np.sqrt(s * s + u * s)), 0, top,
               limit=400)[0]
    return val / (pi**2 / 3)


T_low = T_sigma / 1000
limit_ratio = tension_ratio(T_low) * c_flex(T_low) / c_linear(T_low, S)
assert abs(limit_ratio * sigma / rho * S - 1) < 1e-3
tension_T0 = tension_ratio(T0)

# --- Neglected: cubic anisotropy of a (001) film, averaged over direction
qc, wc = panel_nodes([0, .02, .1, .3, .8, 2])
s6, w6 = legendre.leggauss(6)
tau0 = kB * T0 * h / (hbar * v_T)
cubic_heat = np.zeros(2)
for s, w in zip(s6, w6):
    om = np.array([plate_frequencies(x, pi / 8 * (1 + s), cubic)[:3]
                   for x in qc])
    f = mode_heat(om / tau0)
    row = kB / (2 * pi * h**2) * (qc * wc) @ f
    cubic_heat += w / 2 * np.array([row[0], row[1] + row[2]])
iso_heat = np.array(full_heat(T0)[:2])
assert cubic_heat[0] > 3 * cubic_heat[1]

# --- Neglected: edges and thermal bending amplitude, simply supported square
L = 20e-6
m = np.arange(1, 1251)
omega = b * (pi / L)**2 * (m[:, None]**2 + m[None, :]**2)
edge_ratio = kB * mode_heat(beta * omega).sum() / L**2 / c_flex(T0)
energy = hbar * omega / 2 / np.tanh(beta * omega / 2)
rms = np.sqrt((energy / (rho * h * L**2 * omega**2)).sum())
assert 0.9 < edge_ratio < 1
assert rms < 0.1 * h

# --- Rival linear terms, rough parameters.
# The carriers are treated as a bulk gas in a single band. The four valleys of
# n-type germanium would give nearly twice as much in the same bulk estimate.
dope, mass = 1e25, 0.3 * m_e            # m^-3, kg
E_F = hbar**2 * (3 * pi**2 * dope)**(2 / 3) / (2 * mass)


def electron_integrand(y):
    dos = (2 * mass / hbar**2)**1.5 * np.sqrt(E_F + y * kB * T0) / (2 * pi**2)
    return dos * kB * T0 * y**2 / (4 * np.cosh(y / 2)**2)


c_el = kB * h * quad(electron_integrand, -50, 50, limit=200)[0]
tls_density, skin = 1e27 / charge, 2e-9     # 1/(J m^3), m
c_tls = kB * skin * tls_density * kB * T0 * quad(
    lambda x: x**2 / (4 * np.cosh(x / 2)**2), 0, 80, limit=200)[0]

# --- Printed numbers
nJ = 1e9
print("INPUT (rough Ge values)")
print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"density = {rho:.0f} kg/m^3; thickness h = {h*1e9:.0f} nm")
print(f"working temperature = {T0:.2f} K")
print("ISOTROPIC MODEL")
print(f"Young's modulus E = {young/1e9:.1f} GPa; Poisson ratio = {nu:.3f}")
print(f"v_T = {v_T:.0f} m/s; v_P = {v_P:.0f} m/s")
print(f"b = {b:.3e} m^2/s; S = {S:.3e} s^2/m^2")
print(f"thermal flexural q*h at {T0} K = {h*np.sqrt(kB*T0/(hbar*b)):.3f}")
print(f"thermal flexural q*h at T* = {h*np.sqrt(kB*T_star/(hbar*b)):.3f}")
print("MAIN RESULTS FROM THE FORMULAS")
print(f"C_flex({T0} K) = {c_flex(T0)*nJ:.3f} nJ/(K m^2)")
print(f"  the same = {c_flex(T0)/kB*1e-12:.1f} kB per square micrometre")
print(f"C_in({T0} K) = {c_linear(T0, S)*nJ:.4f} nJ/(K m^2)")
print(f"C_flex/C_in at {T0} K = {c_flex(T0)/c_linear(T0, S):.2f}")
print(f"T* = {T_star:.3f} K")
print("MODE SUM, periodic 10 um film, 0.1 K")
print(f"flexural {sum_flex*nJ:.3f}, in-plane {sum_in*nJ:.4f} nJ/(K m^2)")
print("TABLE, nJ/(K m^2): T/K | formula flex, in | full flex, in")
for T in (0.01, 0.05, 0.1, 0.5):
    fl, ip, _ = full_heat(T)
    print(f"{T:5.2f} | {c_flex(T)*nJ:.4f}, {c_linear(T, S)*nJ:.5f}"
          f" | {fl*nJ:.4f}, {ip*nJ:.5f}")
print("FULL ELASTICITY")
print(f"exponent dlnC/dlnT: {exponent(0.01):.3f} at 0.01 K, "
      f"{exponent(T0):.3f} at {T0} K")
print(f"dispersion correction a, finite-q estimate = {a_corr:.4f}")
print(f"flexural T^2 term / in-plane T^2 term, estimate = {own_T2_share:.3f}")
print(f"actual flexural/in-plane crossing = {T_cross:.2f} K")
print(f"higher branches' share of total there = "
      f"{100*cross_parts[2]/sum(cross_parts):.2f} %")
print(f"first thickness resonance / kB = {T_cut:.2f} K")
print(f"NEGLECTED EFFECTS at {T0} K")
print(f"non-quadratic dispersion: C_flex changes by "
      f"{100*(iso_heat[0]/c_flex(T0)-1):+.2f} %")
print(f"cubic anisotropy: flexural {100*(cubic_heat[0]/iso_heat[0]-1):+.2f} %,"
      f" in-plane {100*(cubic_heat[1]/iso_heat[1]-1):+.2f} %")
print(f"tension {sigma/1e6:.0f} MPa: C_flex changes by "
      f"{100*(tension_T0-1):+.2f} %")
print(f"  T_sigma = {T_sigma*1e3:.2f} mK; C_flex/C_in as T->0 = "
      f"{limit_ratio:.0f}")
print(f"edges, {L*1e6:.0f} um supported film: {100*(edge_ratio-1):+.2f} %")
print(f"rms deflection of that film = {rms*1e9:.4f} nm")
print(f"doped film (rough, one bulk band: {dope*1e-6:.0e} cm^-3, mass {mass/m_e:.1f} m_e):")
print(f"  Fermi energy {E_F/charge*1e3:.0f} meV, carriers add "
      f"{c_el*nJ:.2f} nJ/(K m^2)")
print(f"oxide skins (rough: {skin*1e9:.0f} nm in all, "
      f"{tls_density*charge*1e-6:.0e} /(eV cm^3)):")
print(f"  two-level systems add {c_tls*nJ:.2f} nJ/(K m^2)")
print("all tests passed")
```

Output:

```
INPUT (rough Ge values)
C11, C12, C44 = 130, 50, 70 GPa
density = 5300 kg/m^3; thickness h = 10 nm
working temperature = 0.10 K
ISOTROPIC MODEL
Young's modulus E = 139.0 GPa; Poisson ratio = 0.198
v_T = 3308 m/s; v_P = 5224 m/s
b = 1.508e-05 m^2/s; S = 1.280e-07 s^2/m^2
thermal flexural q*h at 0.1 K = 0.295
thermal flexural q*h at T* = 0.885
MAIN RESULTS FROM THE FORMULAS
C_flex(0.1 K) = 3.138 nJ/(K m^2)
  the same = 227.3 kB per square micrometre
C_in(0.1 K) = 0.3478 nJ/(K m^2)
C_flex/C_in at 0.1 K = 9.02
T* = 0.902 K
MODE SUM, periodic 10 um film, 0.1 K
flexural 3.138, in-plane 0.3475 nJ/(K m^2)
TABLE, nJ/(K m^2): T/K | formula flex, in | full flex, in
 0.01 | 0.3138, 0.00348 | 0.3158, 0.00348
 0.05 | 1.5691, 0.08694 | 1.6177, 0.08694
 0.10 | 3.1381, 0.34777 | 3.3335, 0.34778
 0.50 | 15.6906, 8.69426 | 20.7298, 8.70197
FULL ELASTICITY
exponent dlnC/dlnT: 1.017 at 0.01 K, 1.148 at 0.1 K
dispersion correction a, finite-q estimate = 0.1603
flexural T^2 term / in-plane T^2 term, estimate = 0.551
actual flexural/in-plane crossing = 1.86 K
higher branches' share of total there = 15.38 %
first thickness resonance / kB = 7.94 K
NEGLECTED EFFECTS at 0.1 K
non-quadratic dispersion: C_flex changes by +6.23 %
cubic anisotropy: flexural +6.43 %, in-plane +13.26 %
tension 100 MPa: C_flex changes by -1.44 %
  T_sigma = 9.56 mK; C_flex/C_in as T->0 = 414
edges, 20 um supported film: -0.36 %
rms deflection of that film = 0.0141 nm
doped film (rough, one bulk band: 1e+19 cm^-3, mass 0.3 m_e):
  Fermi energy 56 meV, carriers add 1.04 nJ/(K m^2)
oxide skins (rough: 2 nm in all, 1e+21 /(eV cm^3)):
  two-level systems add 0.39 nJ/(K m^2)
all tests passed
```
